# Occupancy noise of interface traps uniform in energy

Q: Traps at a silicon/oxide interface are spread over the whole gap, so their emission times cover many decades. A wide spread of times can produce 1/f noise. Should the number of trapped electrons not fluctuate with a 1/f spectrum?

A: That depends on how the variance is spread over the times, which is a different matter from the spread of the times themselves. Let us derive it for a definite model. The traps have a constant density \(D\) per area and energy over a gate area \(A\). They act independently and exchange electrons with the conduction band alone. All have the same capture coefficient \(c\). The surface electron density \(n\), the surface potential and the Fermi level \(E_F\) are held fixed, and the system is in thermal equilibrium. I use atomic units in the algebra, so the electron charge has magnitude 1, and \(kT\) is an energy.

An empty trap captures at the rate \(cn=1/t\), which defines the capture time \(t\). A filled trap at energy \(E\) emits at a rate \(e(E)\). The mean occupancy then obeys
\[
\frac{df}{ds}=\frac{1-f}{t}-e(E)f ,
\]
where \(s\) is time.

Q: You have two rates and only one is known. Where does the emission rate come from?

A: From detailed balance. In equilibrium the two terms cancel, and \(f\) must be the Fermi function:
\[
e(E)=\frac{1-f}{f\,t}=\frac{1}{t}\,e^{(E-E_F)/kT},\qquad
f=\frac{1}{1+e^{(E-E_F)/kT}} .
\]
A level degeneracy common to all traps shifts \(E\) by a constant and changes nothing for a uniform density. A deviation from equilibrium decays at the sum of the two rates,
\[
\frac1\tau=\frac1t+\frac{1-f}{f\,t}=\frac{1}{f\,t},
\qquad\text{so}\qquad \tau=f\,t .
\]
The relaxation time is therefore never longer than the capture time. A trap at the Fermi level has \(\tau=t/2\), a trap far below it has \(\tau\approx t\), and a trap far above it is fast because it emits quickly.

Q: What does one such trap contribute to the noise?

A: Let \(x(s)\) be 1 when the trap is filled and 0 when it is empty. If it is filled at time zero, the probability that it is filled at \(s>0\) is \(f+(1-f)e^{-s/\tau}\). It starts at 1 and relaxes to \(f\). Multiplying by the probability \(f\) of being filled at the start, and subtracting the squared mean, gives the autocovariance
\[
C(s)=f\left[f+(1-f)e^{-s/\tau}\right]-f^2=f(1-f)e^{-s/\tau}.
\]
I use the one-sided spectrum per hertz, whose integral over positive frequencies \(\nu=\omega/2\pi\) is the variance. With that convention
\[
S_1(\omega)=4\int_0^\infty C(s)\cos(\omega s)\,ds
=\frac{4f(1-f)\tau}{1+\omega^2\tau^2}
=\frac{4t\,f^2(1-f)}{1+\omega^2t^2f^2}.
\]
One factor \(f\) in the last numerator comes from the variance and the other from \(\tau=ft\).

Q: Now sum over energy. I expect the result to depend on where the band edges are.

A: Independent traps add their spectra, so \(S=DA\int S_1\,dE\). Differentiating the Fermi function gives
\[
\frac{df}{dE}=-\frac{f(1-f)}{kT},\qquad dE=-\frac{kT\,df}{f(1-f)} .
\]
As \(E\) rises, \(f\) falls, and the minus sign is used up in ordering the limits. If both band edges lie many \(kT\) from \(E_F\), the limits are 0 and 1. Define \(M=kT\,D\,A\) and \(y=\omega t\). Then
\[
S=4Mt\int_0^1\frac{f\,df}{1+y^2f^2}
=4Mt\left[\frac{\ln(1+y^2f^2)}{2y^2}\right]_0^1 ,
\]
and hence
\[
S(\omega)=2\,kT\,D\,A\;\frac{\ln(1+\omega^2t^2)}{\omega^2t}.
\]
With finite edges, where the occupancies are \(f_v\) and \(f_c\), the logarithm becomes \(\ln[(1+y^2f_v^2)/(1+y^2f_c^2)]\). The upper edge matters only at very high frequency: at \(y=1/f_c\) it lowers the spectrum of the example below by just 3 percent, and its effect grows beyond that point.

Q: There is a \(1/\omega^2\) in front. Does that not diverge at low frequency?

A: The logarithm cancels it. For small \(y\), \(\ln(1+y^2)=y^2-y^4/2+\dots\), so
\[
S=2Mt\left(1-\frac{y^2}{2}+\dots\right)\to 2\,kT\,D\,A\,t .
\]
The spectrum is flat. For \(y\gg1\),
\[
S\approx\frac{4M\ln(\omega t)}{\omega^2t},
\]
which falls almost as \(1/\omega^2\).

The total power is a useful check on the factors. Since \(d\nu=dy/(2\pi t)\),
\[
\int_0^\infty S\,d\nu=\frac{M}{\pi}\int_0^\infty\frac{\ln(1+y^2)}{y^2}\,dy
=\frac{M}{\pi}\int_0^\infty\frac{2\,dy}{1+y^2}=M .
\]
The middle step is an integration by parts, whose boundary term \(-\ln(1+y^2)/y\) vanishes at both ends. The direct sum of variances is \(DA\int f(1-f)\,dE=M\int_0^1df=M\), as it must be.

Q: Between a flat part and a \(1/\omega^2\) part there must be a stretch that looks like 1/f.

A: There is a crossing point. Define the local exponent \(\alpha=-d\ln S/d\ln\omega\). Because \(S\propto\ln(1+y^2)/y^2\),
\[
\alpha=2-\frac{2y^2}{(1+y^2)\ln(1+y^2)} .
\]
To see how it varies, put \(u=y^2\) and take the inverse of the subtracted fraction, apart from its factor 2:
\[
\frac{d}{du}\left[\left(1+\frac1u\right)\ln(1+u)\right]
=\frac1u-\frac{\ln(1+u)}{u^2}=\frac{u-\ln(1+u)}{u^2}>0 .
\]
The fraction therefore falls steadily, and \(\alpha\) rises steadily from 0 to 2. It equals 1 at a single point, \(\omega t=1.98\), and stays between 0.9 and 1.1 over just 0.15 of a decade.

Q: I accept the algebra, but it leaves my first objection standing. The emission times do cover many decades.

A: Count the traps by relaxation time. With \(\tau=ft\), their number in \(d\tau\) is
\[
DA\,|dE|=\frac{M\,df}{f(1-f)}=\frac{M\,d\tau}{\tau(1-\tau/t)} .
\]
For \(\tau\ll t\) this is \(M\,d\tau/\tau\), the even spread over decades that you have in mind. But each trap carries the variance \(f(1-f)\), and multiplying by it gives
\[
DA\,f(1-f)\,|dE|=M\,df=M\,\frac{d\tau}{t},\qquad 0<\tau<t .
\]
The variance is uniform in \(\tau\), not in \(\ln\tau\). Fast traps are plentiful but nearly empty, so they hardly fluctuate. No trap is slower than \(t\), so nothing is left to raise the spectrum below \(\omega\sim1/t\).

For comparison, suppose the variance were \(K\,d\tau/\tau\) over a very wide range. Then
\[
S=\int\frac{K\,d\tau}{\tau}\,\frac{4\tau}{1+\omega^2\tau^2}
=\frac{4K}{\omega}\,\frac{\pi}{2}=\frac{K}{\nu},
\]
which is 1/f noise. That is the distribution the interface traps lack.

Q: All this rests on one master equation. Is there another way to the same spectrum?

A: There is another route, though it uses the same rate equation: the response to a small change of surface potential gives the spectrum without the autocovariance. Let \(\psi\) be that change, positive when it attracts electrons. Then \(n\) grows by the fraction \(\psi/kT\). The trap level moves with the band edge, so the emission rate stays fixed. To first order
\[
\frac{d\,\delta f}{ds}=-\frac{\delta f}{\tau}+\frac{1-f}{t}\frac{\psi}{kT}.
\]
For a time dependence \(e^{i\omega s}\), and with \(\tau/t=f\),
\[
\delta f=\frac{f(1-f)}{1+i\omega\tau}\,\frac{\psi}{kT}.
\]
Summing over energy, the trapped number per area and potential is
\[
\chi=D\int_0^1\frac{df}{1+iyf}=D\,\frac{\ln(1+iy)}{iy}
=D\left[\frac{\arctan y}{y}-\frac{i\ln(1+y^2)}{2y}\right].
\]
The classical fluctuation-dissipation theorem, valid for \(\omega\ll kT\) in these units, reads \(S=-(4kTA/\omega)\,\mathrm{Im}\,\chi\). Inserting \(\chi\) gives
\[
S=\frac{4kTA}{\omega}\,\frac{D\ln(1+y^2)}{2\omega t}
=2kTDA\,\frac{\ln(1+\omega^2t^2)}{\omega^2t},
\]
the same result with the same factor.

Q: In a transistor the gate voltage is fixed, not the surface potential. A captured electron repels others and slows the next capture.

A: Yes, and the response just found handles it. Let \(C\) be the oxide plus depletion capacitance per area, and \(\delta N_0\) the fluctuation at fixed potential. A gate signal \(v\) acts through the fraction \(C_{ox}/C\). Then
\[
\delta N=\delta N_0+A\chi\psi,\qquad
\psi=\frac{C_{ox}}{C}v-\frac{\delta N}{AC}.
\]
With \(v=0\), eliminating \(\psi\) gives \(\delta N=\delta N_0/(1+\chi/C)\), so the spectrum is divided by \(|1+\chi/C|^2\). Eliminating \(\delta N\) instead gives
\[
\psi\left(1+\frac{\chi}{C}\right)=\frac{C_{ox}}{C}\left(v-\frac{\delta N_0}{AC_{ox}}\right).
\]
The trap noise thus acts like a gate voltage of spectrum \(S/(AC_{ox})^2\), with \(S\) taken at fixed potential. In this linear model the feedback reduces signal and noise alike and drops out of the gate-referred noise.

Q: Give me numbers for a device.

A: Take an n-channel Si/SiO2 transistor in weak inversion at 300 K and small drain voltage, with rough values. The gate area is 10 µm², or \(10^{-7}\) cm², and the oxide is 10 nm thick. Let \(D=10^{11}\) cm⁻² eV⁻¹, \(c=10^{-9}\) cm³/s and \(n=10^{15}\) cm⁻³. Then
\[
t=\frac{1}{10^{-9}\times10^{15}}\ \text{s}=1\ \text{µs},\qquad
M=0.02585\times10^{11}\times10^{-7}=258.5 .
\]
The trapped number fluctuates by \(\sqrt{M}\approx16\) electrons rms. The plateau is
\[
2Mt=2\times258.5\times10^{-6}\ \text{s}=5.17\times10^{-4}\ \text{Hz}^{-1},
\]
or \(2.14\times10^{13}\) atomic units of time. It falls to half where \(\ln(1+y^2)=y^2/2\), at \(y=1.585\), which is 252 kHz. At 10 kHz the spectrum is 0.2 percent below the plateau. At 1 MHz it is \(4.85\times10^{-5}\) Hz⁻¹ with exponent 1.47, and at 10 MHz the exponent is 1.76, still short of 2 because of the logarithm.

The oxide capacitance is 345 nF/cm², so one electron corresponds to \(1.602\times10^{-19}/(3.45\times10^{-14})\) V, or 4.64 µV at the gate. Multiplying by \(\sqrt{5.17\times10^{-4}}\) gives a plateau of about 106 nV/√Hz.

For acceptor doping of \(10^{17}\) cm⁻³ the depletion capacitance is 108 nF/cm², and \(D\) corresponds to 16 nF/cm². At low frequency \(\chi=D\), so feedback multiplies the occupancy plateau by \((1+16/453)^{-2}=0.93\). The inversion layer's own capacitance, about 1 nF/cm², is neglected.

Q: Measured transistors do show 1/f noise at low frequency. What has the model left out?

A: One candidate is traps inside the oxide, reached by tunnelling. Let them have a uniform volume density \(N_t\) per energy, and let tunnelling to depth \(x\) lengthen the capture time to \(t_x=te^{x/\lambda}\). Each layer \(dx\) obeys our formula with \(D\to N_t\,dx\), and \(dx=\lambda\,dt_x/t_x\). With \(z=\omega t_x\),
\[
S_{ox}=\frac{2kTAN_t\lambda}{\omega^2}\int\frac{\ln(1+\omega^2t_x^2)}{t_x^2}\,dt_x
=\frac{2kTAN_t\lambda}{\omega}\int\frac{\ln(1+z^2)}{z^2}\,dz .
\]
If \(\omega t\ll1\) and the deepest traps are slow compared with \(1/\omega\), the integral is \(\pi\), and
\[
S_{ox}=\frac{kT\,A\,N_t\lambda}{\nu}.
\]
The depth supplies the wide spread of variance in \(\ln\tau\) that energy alone did not. This equals the interface plateau at \(\nu=N_t\lambda/(2Dt)\). For a rough \(N_t=10^{17}\) cm⁻³ eV⁻¹ and \(\lambda=0.1\) nm, \(N_t\lambda=10^9\) cm⁻² eV⁻¹, and the two are equal at 5 kHz. At 1 kHz the oxide traps give five times the plateau. Above 5 kHz the interface traps give the larger part, and below it 1/f noise covers their plateau. The sum is never quite flat: its exponent has a minimum of about 0.17 near 40 kHz, between the 1/f rise on one side and the interface corner on the other.

Q: You also assumed one surface potential. Fixed charges in the oxide make it vary from place to place.

A: That is a large correction. Treat the interface as independent patches whose potentials have a Gaussian spread of 0.04 eV, a rough value, which is \(\sigma=1.55\) in units of \(kT\). Since \(n\) depends exponentially on potential, the local capture time is \(te^{v}\), with \(v\) Gaussian of width \(\sigma\) and \(t\) now the median. The plateau is proportional to the mean capture time:
\[
\langle e^{v}\rangle=e^{\sigma^2/2}=3.3 .
\]
The weight \(e^v\) also moves the centre of the Gaussian from 0 to \(\sigma^2=2.39\), so the patches that dominate the plateau have capture times near \(e^{2.39}t\approx11t\). The half-plateau point should drop by about that factor, and it does, from 252 to 24 kHz. The low-frequency end stays flat because the mean capture time is finite. The range with exponent between 0.9 and 1.1 widens to 0.42 of a decade, still no extended 1/f law.

The oxide-trap result contains no \(t\), so the spread leaves it unchanged where \(\omega t_x\) is small at the interface in all patches that matter. Against the raised plateau, equality moves to roughly \(5/3.3=1.5\) kHz. Because the corner has also moved down and become more gradual, the sum of both contributions no longer shows a plateau: its exponent falls only to about 0.4, near 7 kHz, and then rises again.

Q: And the single capture coefficient for electrons, with holes ignored?

A: With holes of surface density \(p\) and capture coefficient \(c_p\), a trap gains the hole capture rate \(c_pp\) and the hole emission rate \(c_ppf/(1-f)\), the latter again from detailed balance. Their sum is \(c_pp/(1-f)\), so
\[
\frac1\tau=\frac{1}{ft}+\frac{c_pp}{1-f}.
\]
Here \(p/n=10^{-10}\), and for equal coefficients the plateau loses a fraction \(4\times10^{-9}\). If instead \(c_pp=cn\), then \(\tau=tf(1-f)\), and the plateau changes by the factor \(2\int_0^1f(1-f)\,df=1/3\). The logarithmic formula is thus a one-band result.

In the example, a density that varies with energy matters more than the holes do. If \(D\) grows as \(e^{(E-E_F)/E_0}\), with its value at \(E_F\) held fixed, put \(a=kT/E_0\). The plateau factor is
\[
2\int_0^1f\left(\frac{1-f}{f}\right)^{a}df=\Gamma(2-a)\,\Gamma(1+a),
\]
which is 0.83 for \(E_0=0.1\) eV. The band edges are harmless here: the conduction band lies 0.264 eV above \(E_F\), about \(10\,kT\), and for a uniform density truncation changes the plateau by a fraction of about \(10^{-9}\).

Q: How far would you trust these numbers for a real interface?

A: As orders of magnitude. The chosen \(D\) suits a poorly annealed or stressed interface; a well-annealed one is nearer \(10^{10}\) cm⁻² eV⁻¹. At that value, with \(t\) and \(N_t\) held fixed, the plateau is ten times lower and the oxide traps match it near 45 kHz, which leaves little of it visible. Real interfaces break the assumption of a uniform potential, which moved the plateau by 3.3 and its corner by ten in the example. Capture coefficients also differ between traps, and \(t\) scales inversely with them.

The density \(n\) is a further source of error if it is inferred from the band edge. For acceptor doping of \(10^{17}\) cm⁻³ the field in the silicon is 0.15 MV/cm. For a (100) surface with silicon's anisotropic masses, a linear potential and an impenetrable oxide wall, confinement reduces the sheet density to 0.35 of its classical value at the same band edge. If capture follows the sheet density, \(t\) is then about 2.9 times longer. The ratio depends on these choices: a finite barrier of 3.1 eV raises it to about 0.40, and a (110) or (111) surface with a hard wall lowers it to about 0.31. Degeneracy of the carriers changes \(n\) by about \(10^{-5}\) of its value. The oxide field, 0.45 MV/cm, is far below the rough 10 MV/cm at which SiO2 breaks down.

Temperature acts mainly through \(n\). At 400 K, with the band edge at the same distance from \(E_F\), \(D\) unchanged and \(c\) growing as \(\sqrt T\), \(t\) falls to 0.044 µs and the plateau to \(3.0\times10^{-5}\) Hz⁻¹. At fixed gate voltage the surface potential would shift too, so this is not a prediction for that case.

Q: Would two nominally equal devices agree?

A: Within the model, not perfectly, because the number of traps near \(E_F\) varies. For randomly placed traps the variance of the plateau is the sum of the squared single-trap plateaus:
\[
DA\int\left[4tf^2(1-f)\right]^2dE=16Mt^2\int_0^1f^3(1-f)\,df=\frac{4}{5}Mt^2 .
\]
Dividing its root by the mean \(2Mt\) gives a relative scatter \(1/\sqrt{5M}\), here 2.8 percent for a uniform surface potential. The potential spread discussed above makes some traps count far more than others. If each trap sees its own independent potential, the scatter grows by the factor \(e^{\sigma^2/2}=3.3\), to about 9 percent, and patches holding several traps raise it further. When \(M\) is of order one, the device shows a few separate Lorentzians, and the smooth logarithm describes only the average over many devices. The numerical output below lists the main values for the example.

## Computed values

```
INPUTS (rough Si/SiO2 values)
temperature 300 K, kT 0.02585 eV
gate area 10.0 um2, oxide 10 nm
interface trap density 1.0e+11 1/(cm2 eV)
capture coefficient 1.0e-09 cm3/s
surface electron density 1.0e+15 1/cm3
doping 1.0e+17, intrinsic density 1.0e+10 1/cm3
gap 1.12 eV, permittivities 11.7 and 3.9
MAIN RESULTS
capture time t 1.000 us
occupancy variance kT D A 258.5, rms 16.08 electrons
plateau 5.170e-04 1/Hz
plateau in atomic units of time 2.138e+13
half plateau at w t = 1.5852, 252.3 kHz
exponent 1 at w t = 1.9803, 315.2 kHz
exponent 0.9 to 1.1 over 0.147 decades
1 kHz: w t 0.00628, S 5.170e-04 1/Hz, exponent 0.0000
10 kHz: w t 0.06283, S 5.160e-04 1/Hz, exponent 0.0039
100 kHz: w t 0.62832, S 4.358e-04 1/Hz, exponent 0.2987
1000 kHz: w t 6.28319, S 4.847e-05 1/Hz, exponent 1.4729
10000 kHz: w t 62.83185, S 1.085e-06 1/Hz, exponent 1.7585
gate-referred plateau 105.5 nV/sqrt(Hz)
simulation/formula, w t 0.01-0.2, 0.8-1.2, 2.5-3.5: 0.981, 1.003, 0.989
NEGLECTED EFFECTS
potential spread 0.040 eV = 1.547 kT
  plateau factor 3.31, half plateau at 23.7 kHz
  exponent 0.9 to 1.1 over 0.420 decades
oxide traps 1.0e+17 1/(cm3 eV), decay 0.10 nm
  1/f noise equals plateau at 5.00 kHz
  1/f noise at 1 kHz 2.585e-03 1/Hz, 5.00 plateaus
density tilt energy 0.10 eV: plateau factor 0.830
capacitances oxide 345.3, depletion 107.8, traps 16.0, inversion 1.08 nF/cm2
feedback at fixed gate voltage: plateau factor 0.933
hole/electron density ratio 1.0e-10, plateau loss 4.3e-09
  plateau factor if the two were equal 0.3333
band edge above Fermi level 0.264 eV, plateau loss 1.3e-09
degeneracy correction to electron density 1.3e-05
band bending 0.714 eV, depletion width 96.1 nm
field in Si 0.149, in oxide 0.446 MV/cm
confinement: quantum/classical sheet density 0.347
at 400 K, same band edge: t 0.0437 us, plateau 3.013e-05 1/Hz
device-to-device scatter of plateau 2.78 percent
```
